# Eigenfields, adaptive segmentation and the 1/g factor in field-swept magnetic resonance: test program

```python
"""
Resonance fields of H(B) = F + B*G at fixed quantum hnu.
Result under test: the resonances are the real positive eigenvalues B of
    (hnu - ad_F) Z = B ad_G Z,     ad_X Z = X Z - Z X,
and a narrow field-swept line has area P / |d(E_v - E_u)/dB|.
F: zero-field Hamiltonian (GHz); G: Zeeman operator per field (GHz/mT);
Z: transition operator |v><u|; P: squared element of e.g.S averaged over
microwave directions e perpendicular to the static field;
g_eff = |d(E_v - E_u)/dB| / mu_B; W = P / g_eff is the line weight.
Adaptive segmentation and a dense scan are the competing root finders.
"""
import numpy as np
from scipy import constants, optimize

MUB = constants.physical_constants["Bohr magneton in Hz/T"][0] * 1e-12


def spin_operators(spin):
    m = spin - np.arange(int(round(2 * spin)) + 1)
    plus = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j,
                     np.diag(m)], dtype=complex)


def directions(theta, phi):
    ct, st, cp, sp = np.cos(theta), np.sin(theta), np.cos(phi), np.sin(phi)
    return (np.array([st * cp, st * sp, ct]),
            np.array([ct * cp, ct * sp, -st]), np.array([-sp, cp, 0.0]))


def moment(e, g, spin_ops):
    return np.einsum("a,ab,bij->ij", e, g, spin_ops)


def eigenfields(F, G, hnu):
    """All finite eigenfields, with normalized transition operators."""
    n = len(F)
    gamma, U = np.linalg.eigh(G)
    Fg = U.conj().T @ F @ U
    one = np.eye(n)
    A = hnu * np.eye(n * n) - np.kron(Fg, one) + np.kron(one, Fg.T)
    c = (gamma[:, None] - gamma[None, :]).ravel()
    d = np.arange(n) * (n + 1)
    o = np.setdiff1d(np.arange(n * n), d)
    Ado = A[np.ix_(d, o)]
    K = A[np.ix_(o, o)] - A[np.ix_(o, d)] @ Ado / hnu
    B, zo = np.linalg.eig(K / c[o][:, None])
    z = np.zeros((n * n, len(B)), dtype=complex)
    z[o] = zo
    z[d] = -Ado @ zo / hnu
    z /= np.linalg.norm(z, axis=0)
    Z = np.array([U @ z[:, k].reshape(n, n) @ U.conj().T
                  for k in range(len(B))])
    return B, Z


def physical(B, Z):
    keep = np.where((abs(B.imag) < 1e-6) & (B.real > 0))[0]
    keep = keep[np.argsort(B[keep].real)]
    return B[keep].real, Z[keep]


def slope_from(Z, G):
    return np.trace(Z.conj().T @ (G @ Z - Z @ G)).real


def strength_from(Z, M1, M2):
    return sum(abs(np.trace(Z.conj().T @ M))**2 for M in (M1, M2)) / 2


# ---------- model centre, S = 3/2 ----------
D, E = 5.0, 0.5
theta_deg, phi_deg = 30.0, 20.0
g = np.diag([2.05, 2.10, 2.20])
S = spin_operators(1.5)
N = 4
F = D * (S[2] @ S[2] - 1.25 * np.eye(N)) + E * (S[0] @ S[0] - S[1] @ S[1])
n0, e1, e2 = directions(np.radians(theta_deg), np.radians(phi_deg))
G = MUB * moment(n0, g, S)
M1, M2 = moment(e1, g, S), moment(e2, g, S)
pairs = [(u, v) for u in range(N) for v in range(u + 1, N)]
NU_HIGH, NU_LOW = 34.0, 9.5
spread = np.ptp(np.linalg.eigvalsh(F))
gap_G = np.diff(np.linalg.eigvalsh(G)).min()
B_START, B_MAX = 1.0, (NU_HIGH + spread) / gap_G
assert NU_LOW < spread < NU_HIGH


def levels(B):
    return np.linalg.eigvalsh(F + B * G)


def splitting(B, u, v):
    e = levels(B)
    return e[v] - e[u]


# ---------- reference: dense scan and bracketed roots ----------
scan_B = np.linspace(B_START, 1.02 * B_MAX, 3001)
scan_E = np.linalg.eigvalsh(F + scan_B[:, None, None] * G)


def scan_roots(hnu):
    found = []
    for u, v in pairs:
        f = scan_E[:, v] - scan_E[:, u] - hnu
        for k in np.where(f[:-1] * f[1:] < 0)[0]:
            root = optimize.brentq(lambda b: splitting(b, u, v) - hnu,
                                   scan_B[k], scan_B[k + 1], xtol=1e-10)
            found.append((root, u, v))
    return sorted(found)


# ---------- adaptive segmentation with cubic Hermite levels ----------
def knot(B):
    e, V = np.linalg.eigh(F + B * G)
    return B, e, np.einsum("iu,ij,ju->u", V.conj(), G, V).real


def refine(a, b, tol):
    m = knot((a[0] + b[0]) / 2)
    guess = (a[1] + b[1]) / 2 + (b[0] - a[0]) * (a[2] - b[2]) / 8
    if np.max(abs(guess - m[1])) < tol:
        return [a, m]
    return refine(a, m, tol) + refine(m, b, tol)


def segment(tol):
    start = [knot(b) for b in np.linspace(B_START, B_MAX, 5)]
    mesh = []
    for a, b in zip(start[:-1], start[1:]):
        mesh += refine(a, b, tol)
    return mesh + [start[-1]]


def cubic(a, b, u, v, hnu):
    h = b[0] - a[0]
    f0, f1 = a[1][v] - a[1][u] - hnu, b[1][v] - b[1][u] - hnu
    d0, d1 = h * (a[2][v] - a[2][u]), h * (b[2][v] - b[2][u])
    return [2 * f0 - 2 * f1 + d0 + d1, 3 * f1 - 3 * f0 - 2 * d0 - d1, d0, f0]


def segment_roots(mesh, hnu):
    found = []
    for a, b in zip(mesh[:-1], mesh[1:]):
        for u, v in pairs:
            for t in np.roots(cubic(a, b, u, v, hnu)):
                if abs(t.imag) < 1e-12 and 0 <= t.real < 1:
                    found.append((a[0] + t.real * (b[0] - a[0]), u, v))
    return sorted(found)


TOL = 1e-4
mesh = segment(TOL)
print(f"mu_B/h = {MUB:.8f} GHz/mT")
print(f"S=3/2: D = {D} GHz, E = {E} GHz, g = {np.diag(g)}")
print(f"field angles theta, phi = {theta_deg}, {phi_deg} deg")
print(f"zero-field spread = {spread:.5f} GHz")
print(f"smallest gap of G = {gap_G:.7f} GHz/mT")
print(f"g along field = {gap_G / MUB:.5f}")
print(f"search bound at {NU_HIGH} GHz = {B_MAX:.3f} mT")
print(f"Liouville size = {N*N}, reduced size = {N*(N-1)}")
print(f"segmentation: tolerance {TOL} GHz, {len(mesh)} diagonalizations")

# ---------- compare all three methods, line by line ----------
results = {}
for hnu in (NU_HIGH, NU_LOW):
    all_B, all_Z = eigenfields(F, G, hnu)
    B, Z = physical(all_B, all_Z)
    ref, seg = scan_roots(hnu), segment_roots(mesh, hnu)
    assert len(B) == len(ref) == len(seg)
    assert B.max() <= (hnu + spread) / gap_G
    n_complex = int(np.sum(abs(all_B.imag) >= 1e-6))
    print(f"nu = {hnu} GHz: {len(B)} resonances, "
          f"{n_complex} complex eigenfields")
    print(" pair  B/mT  g_eff  P  W=P/g_eff")
    rows, worst = [], 0.0
    for b, z, (br, u, v) in zip(B, Z, ref):
        assert abs(b - br) < 1e-6
        slope, P = slope_from(z, G), strength_from(z, M1, M2)
        _, V = np.linalg.eigh(F + br * G)
        P_direct = sum(abs(V[:, v].conj() @ M @ V[:, u])**2
                       for M in (M1, M2)) / 2
        h = 0.01
        slope_fd = (splitting(br + h, u, v) - splitting(br - h, u, v)) / (2*h)
        assert abs(P - P_direct) < 1e-7
        assert abs(slope - slope_fd) < 1e-5 * MUB
        assert np.linalg.svd(z, compute_uv=False)[1] < 1e-6
        near = min((s for s in seg if s[1:] == (u, v)),
                   key=lambda s: abs(s[0] - b))
        worst = max(worst, abs(near[0] - b))
        assert abs(splitting(near[0], u, v) - hnu) < 2 * TOL
        ge = abs(slope) / MUB
        rows.append((b, u, v, ge, P, P / ge))
        print(f" {u+1}-{v+1} {b:10.4f} {ge:8.5f} {P:9.6f} {P/ge:9.6f}")
    print(f" largest segmentation error = {worst:.2e} mT")
    results[hnu] = rows
    if hnu == NU_HIGH:
        assert n_complex == 0 and len(B) == N * (N - 1) // 2
        assert sorted(r[1:3] for r in rows) == pairs
        s = np.sort(all_B.real)
        assert np.allclose(s, -s[::-1], atol=1e-6)
        # unreduced Liouville problem in the original basis, for 1/B
        one = np.eye(N)
        A = hnu * np.eye(N*N) - np.kron(F, one) + np.kron(one, F.T)
        C = np.kron(G, one) - np.kron(one, G.T)
        x = np.linalg.eigvals(np.linalg.solve(A, C))
        finite = x[abs(x) > 1e-9]
        assert len(x) - len(finite) == N
        assert np.allclose(np.sort((1 / finite).real), s, atol=1e-6)
    else:
        assert sum(r[1:3] == (1, 2) for r in rows) == 2

# ---------- counting theorem on random Hermitian pencils ----------
rng = np.random.default_rng(4)
for _ in range(20):
    X, Y = (rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
            for _ in range(2))
    X, Y = X + X.conj().T, Y + Y.conj().T
    b, _ = eigenfields(X, Y, 1.05 * np.ptp(np.linalg.eigvalsh(X)))
    assert np.all(abs(b.imag) < 1e-7 * (1 + abs(b)))
    assert np.sum(b.real > 0) == 10 and np.sum(b.real < 0) == 10

# ---------- areas from a directly simulated field sweep ----------
SIGMA = 0.02
sweep = np.linspace(0, 1.05 * B_MAX, 20001)
Es, Vs = np.linalg.eigh(F + sweep[:, None, None] * G)
Vh = Vs.conj().transpose(0, 2, 1)
Ps = sum(abs(Vh @ M @ Vs)**2 for M in (M1, M2)) / 2
worst_area = 0.0
for hnu, chosen in ((NU_HIGH, pairs), (NU_LOW, [(1, 2)])):
    top = max(r[5] for r in results[hnu])
    for u, v in chosen:
        arg = (hnu - Es[:, v] + Es[:, u]) / SIGMA
        shape = np.exp(-arg**2 / 2) / (SIGMA * np.sqrt(2 * np.pi))
        area = np.sum(Ps[:, v, u] * shape) * (sweep[1] - sweep[0]) * MUB
        want = sum(r[5] for r in results[hnu] if r[1:3] == (u, v))
        assert abs(area - want) < 2e-3 * want + 1e-4 * top
        worst_area = max(worst_area, abs(area - want) / top)
print(f"sweep: energy width {SIGMA} GHz")
print(f" largest area error / largest weight = {worst_area:.2e}")

# ---------- equal population differences at high temperature ----------
T = 300.0
kT = constants.k * T / constants.h * 1e-9
deviation = 0.0
for b, u, v, *_ in results[NU_HIGH]:
    p = np.exp(-levels(b) / kT)
    p /= p.sum()
    deviation = max(deviation, abs((p[u] - p[v]) * N * kT / NU_HIGH - 1))
assert deviation < 0.02
print(f"population factor at {T} K: deviation up to {deviation:.2e}")

# ---------- coalescence of the looping pair 2-3 ----------
k = np.argmin(scan_E[:, 2] - scan_E[:, 1])
opt = optimize.minimize_scalar(lambda b: splitting(b, 1, 2), method="bounded",
                               bounds=(scan_B[k] - 5, scan_B[k] + 5),
                               options={"xatol": 1e-7})
B0, delta = opt.x, opt.fun
h = 0.5
curvature = (splitting(B0 + h, 1, 2) - 2 * delta
             + splitting(B0 - h, 1, 2)) / h**2
eps = 1e-3
offset = np.sqrt(2 * eps / curvature)
b, z = eigenfields(F, G, delta + eps)
i = np.argsort(abs(b - B0))[:2]
half = abs(b[i[0]].real - b[i[1]].real) / 2
g_loop = np.mean([abs(slope_from(z[j], G)) for j in i]) / MUB
assert np.all(abs(b[i].imag) < 1e-6) and abs(half / offset - 1) < 0.02
assert abs(g_loop * MUB / np.sqrt(2 * eps * curvature) - 1) < 0.02
b, z = eigenfields(F, G, delta - eps)
i = np.argsort(abs(b - B0))[:2]
imag = abs(b[i[0]].imag)
assert abs(b[i[0]] - b[i[1]].conj()) < 1e-6
assert abs(imag / offset - 1) < 0.02
assert max(abs(slope_from(z[j], G)) for j in i) < 1e-8
print(f"pair 2-3: minimum {delta:.6f} GHz at {B0:.4f} mT")
print(f" curvature = {curvature:.4e} GHz/mT^2")
print(f" predicted offset at +-{eps} GHz = {offset:.4f} mT")
print(f" above: half distance {half:.4f} mT, mean g_eff {g_loop:.5f}")
print(f" below: imaginary part {imag:.4f} mT")

# ---------- a loop hidden by interpolation error ----------
COARSE = 0.05
rough = segment(COARSE)
t = np.linspace(0, 1, 2001)
rough_min = min(np.polyval(cubic(a, c, 1, 2, 0.0), t).min()
                for a, c in zip(rough[:-1], rough[1:]))
nu_test = (delta + rough_min) / 2
b, z = eigenfields(F, G, nu_test)
b, _ = physical(b, z)
window = 3 * np.sqrt(2 * abs(nu_test - delta) / curvature)
n_eig = int(np.sum(abs(b - B0) < window))
n_seg = sum(r[1:] == (1, 2) for r in segment_roots(rough, nu_test))
assert abs(n_eig - n_seg) == 2
print(f"coarse tolerance {COARSE} GHz, {len(rough)} diagonalizations")
print(f" interpolated minimum = {rough_min:.6f} GHz")
print(f" at {nu_test:.6f} GHz, pair 2-3 roots:")
print(f" eigenfield {n_eig}, segmentation {n_seg}")

# ---------- original 1/g factor for S = 1/2 ----------
s_half = spin_operators(0.5)


def half_line(gt, theta, phi):
    n, a, c = directions(theta, phi)
    Gh = MUB * moment(n, gt, s_half)
    b, z = physical(*eigenfields(np.zeros((2, 2)), Gh, NU_LOW))
    assert len(b) == 1
    P = strength_from(z[0], moment(a, gt, s_half), moment(c, gt, s_half))
    return b[0], abs(slope_from(z[0], Gh)) / MUB, P


gt = np.array([[2.0, 0.3, -0.1], [0.1, 2.5, 0.2], [0.4, -0.2, 3.0]])
n = directions(0.7, 1.1)[0]
_, ge, P = half_line(gt, 0.7, 1.1)
g2 = gt @ gt.T
assert abs(ge - np.sqrt(n @ g2 @ n)) < 1e-9
assert abs(P - (np.trace(g2) - np.sum((g2 @ n)**2) / ge**2) / 8) < 1e-9
g_par, g_perp = 3.0, 2.0
axial = np.diag([g_perp, g_perp, g_par])
nodes, weights = np.polynomial.legendre.leggauss(40)
lines = [half_line(axial, np.arccos((x + 1) / 2), 0.3) for x in nodes]
mean_W = sum(w / 2 * P / ge for w, (_, ge, P) in zip(weights, lines))
mean_P = sum(w / 2 * P for w, (_, ge, P) in zip(weights, lines))
q = np.sqrt(g_par**2 - g_perp**2)
closed = g_par / 8 + g_perp**2 / 8 * np.arcsinh(q / g_perp) / q
assert abs(mean_W - closed) < 1e-9
print(f"S=1/2: g_par = {g_par}, g_perp = {g_perp}, nu = {NU_LOW} GHz")
for name, angle in (("parallel", 0.0), ("perpendicular", np.pi / 2)):
    b, ge, P = half_line(axial, angle, 0.0)
    print(f" {name}: B = {b:.4f} mT, P = {P:.6f}, P/g = {P/ge:.6f}")
print(f" powder means: P {mean_P:.6f}, P/g {mean_W:.6f}")
print(f" closed form of mean P/g = {closed:.6f}")

strong = max(results[NU_HIGH], key=lambda r: r[5])
hbar, a0 = constants.hbar, constants.physical_constants["Bohr radius"][0]
field_au = hbar / (constants.e * a0**2)
print(f"strongest line at {NU_HIGH} GHz: {strong[0]:.4f} mT")
print(f" = {strong[0] * 1e-3 / field_au:.6e} atomic units of field")
print("no test failed")
```

It prints:

```
mu_B/h = 0.01399624 GHz/mT
S=3/2: D = 5.0 GHz, E = 0.5 GHz, g = [2.05 2.1  2.2 ]
field angles theta, phi = 30.0, 20.0 deg
zero-field spread = 10.14889 GHz
smallest gap of G = 0.0303002 GHz/mT
g along field = 2.16488
search bound at 34.0 GHz = 1457.052 mT
Liouville size = 16, reduced size = 12
segmentation: tolerance 0.0001 GHz, 55 diagonalizations
nu = 34.0 GHz: 6 resonances, 0 complex eigenfields
 pair  B/mT  g_eff  P  W=P/g_eff
 1-4   342.2484  5.80937  0.020261  0.003488
 2-4   458.0112  4.53856  0.135224  0.029795
 1-3   665.4038  4.22477  0.205092  0.048545
 3-4   873.7345  2.12534  3.188647  1.500299
 2-3  1141.5609  2.20363  4.285300  1.944653
 1-2  1326.7318  2.12191  3.246478  1.529982
 largest segmentation error = 6.36e-05 mT
nu = 9.5 GHz: 6 resonances, 0 complex eigenfields
 pair  B/mT  g_eff  P  W=P/g_eff
 2-3    11.3065  4.06774  0.351319  0.086367
 1-3    32.1374  1.34269  2.238545  1.667213
 3-4   123.8661  4.98024  0.443387  0.089029
 1-3   206.0228  2.34634  1.307402  0.557209
 2-3   379.2551  2.56864  3.370657  1.312232
 1-2   449.2431  1.55248  2.745371  1.768374
 largest segmentation error = 5.76e-05 mT
sweep: energy width 0.02 GHz
 largest area error / largest weight = 4.84e-07
population factor at 300.0 K: deviation up to 6.43e-03
pair 2-3: minimum 2.998229 GHz at 173.1464 mT
 curvature = 8.5906e-04 GHz/mT^2
 predicted offset at +-0.001 GHz = 1.5258 mT
 above: half distance 1.5259 mT, mean g_eff 0.09363
 below: imaginary part 1.5257 mT
coarse tolerance 0.05 GHz, 15 diagonalizations
 interpolated minimum = 3.001216 GHz
 at 2.999723 GHz, pair 2-3 roots:
 eigenfield 2, segmentation 0
S=1/2: g_par = 3.0, g_perp = 2.0, nu = 9.5 GHz
 parallel: B = 226.2512 mT, P = 1.000000, P/g = 0.333333
 perpendicular: B = 339.3767 mT, P = 1.625000, P/g = 0.812500
 powder means: P 1.346309, P/g 0.590204
 closed form of mean P/g = 0.590204
strongest line at 34.0 GHz: 1141.5609 mT
 = 4.856636e-06 atomic units of field
no test failed
```
